# Quasiharmonic surface stress from slab and bulk phonons: a numerical check

```python
# Result under test: the classical harmonic part of the surface stress of an
# fcc(001) slab is linear in T at fixed in-plane strain and static spacings:
#   f_cl(T) - f_static = kT/(2 A0) d/de [excess of sum(ln w) per face].
# e: equibiaxial strain; A0: static cell area; w: phonon frequencies;
# h: layer spacings; s: in-plane neighbour distance; excess: (slab-N*bulk)/2.
# Quantum statistics, thermal spacing relaxation and expansion are added.
# Internal units: eV, nm, K. Potential: second-moment model, three shells.
import numpy as np
from scipy import sparse, constants as C
from scipy.optimize import brentq, minimize_scalar

A, XI, P, Q, R0, MASS = 0.086, 1.22, 11.0, 2.3, 0.256, 63.5
KB = C.k / C.e
HW = C.hbar * np.sqrt(C.e / 1e-18 / (MASS * C.atomic_mass)) / C.e
NM = C.e * 1e18                       # eV/nm^2 to N/m
STRAINS = np.array([-0.015, -0.0075, 0.0, 0.0075, 0.015])
NEIGHBOURS = []
for dl in range(-2, 3):
    for nx in range(-3, 4):
        for ny in range(-3, 4):
            x, y = nx + (dl % 2) / 2, ny + (dl % 2) / 2
            if 0 < x * x + y * y + dl * dl / 2 < 3.1:
                NEIGHBOURS.append((x, y, dl))
assert len(NEIGHBOURS) == 42


class Crystal:
    """Directed bonds and Bloch operators of a slab or a periodic crystal."""
    def __init__(self, layers, periodic, kpts, weights, cells=1):
        bonds = []
        for l in range(layers):
            for ix in range(cells):
                for iy in range(cells):
                    for x, y, dl in NEIGHBOURS:
                        m = l + dl
                        if periodic or 0 <= m < layers:
                            shift = (l % 2) / 2 - (m % 2) / 2
                            jx = int(round(ix + x + shift)) % cells
                            jy = int(round(iy + y + shift)) % cells
                            bonds.append(((l * cells + ix) * cells + iy,
                                          ((m % layers) * cells + jx) * cells + jy,
                                          x, y, dl, l))
        b = np.array(bonds, float)
        self.i, self.j = b[:, 0].astype(int), b[:, 1].astype(int)
        self.x, self.y = b[:, 2], b[:, 3]
        self.layers, self.periodic, self.cells = layers, periodic, cells
        self.n = n = layers * cells**2
        self.w = np.asarray(weights, float)
        kpts = np.asarray(kpts, float)
        self.nk = nk = len(kpts)
        nb = len(b)
        if periodic:
            self.count = b[:, 4:5].copy()
        else:
            self.count = np.zeros((nb, layers // 2))
            for t in range(nb):
                l, dl = int(b[t, 5]), int(b[t, 4])
                for g in range(min(l, l + dl), max(l, l + dl)):
                    self.count[t, min(g, layers - 2 - g)] += np.sign(dl)
        col = np.arange(nb)
        self.owner = sparse.csr_matrix((np.ones(nb), (self.i, col)), (n, nb))
        angle = (2 * np.pi * (np.outer(kpts[:, 0], self.x)
                              + np.outer(kpts[:, 1], self.y))
                 + np.outer(kpts[:, 2], b[:, 4]))
        ph = np.exp(1j * angle)
        one = np.ones_like(ph)
        k = np.arange(nk)[:, None]
        i, j = self.i[None, :], self.j[None, :]
        cols = np.broadcast_to(col, (nk, nb))

        def operator(entries):
            r = np.concatenate([((k * n + a) * n + c).ravel() for a, c, _ in entries])
            d = np.concatenate([v.ravel() for _, _, v in entries])
            q = np.concatenate([cols.ravel() for _ in entries])
            return sparse.csr_matrix((d, (r, q)), (nk * n * n, nb))
        self.pairs = operator([(i, i, one), (j, j, one), (i, j, -ph), (j, i, -ph.conj())])
        self.embed = operator([(i, j, ph), (i, i, -one)])


def terms(c, s, h):
    v = np.column_stack([s * c.x, s * c.y, c.count @ h])
    r = np.linalg.norm(v, axis=1)
    unit = v / r[:, None]
    rep = A * np.exp(-P * (r / R0 - 1))
    att = np.exp(-2 * Q * (r / R0 - 1))
    rho = c.owner @ att
    slope, curv = -XI / (2 * np.sqrt(rho)), XI / (4 * rho**1.5)
    d1 = -P / R0 * rep - 2 * Q / R0 * slope[c.i] * att
    d2 = (P / R0)**2 * rep + (2 * Q / R0)**2 * slope[c.i] * att
    grad_rho = (-2 * Q / R0 * att)[:, None] * unit
    energy = rep.sum() - XI * np.sqrt(rho).sum()
    return energy, v, r, unit, d1, d2, grad_rho, curv


def spacing_derivatives(c, s, h):
    _, _, r, unit, d1, d2, g, curv = terms(c, s, h)
    uz = unit[:, 2]
    kzz = (d2 - d1 / r) * uz**2 + d1 / r
    G = c.owner @ (g[:, 2:3] * c.count)
    return (c.count.T @ (d1 * uz),
            c.count.T @ (kzz[:, None] * c.count) + G.T @ (curv[:, None] * G))


def static_spacings(c, s):
    h = np.full(c.count.shape[1], S0 / np.sqrt(2))
    for _ in range(40):
        grad, hess = spacing_derivatives(c, s, h)
        step = np.linalg.solve(hess, grad)
        h = h - step
        if np.max(abs(step)) < 1e-12:
            return h
    raise AssertionError("static relaxation did not converge")


def hessian(c, s, h):
    _, _, r, unit, d1, d2, g, curv = terms(c, s, h)
    K = ((d2 - d1 / r)[:, None, None] * unit[:, :, None] * unit[:, None, :]
         + (d1 / r)[:, None, None] * np.eye(3))
    D = (c.pairs @ K.reshape(-1, 9)).reshape(c.nk, c.n, c.n, 3, 3)
    D = D.transpose(0, 1, 3, 2, 4).reshape(c.nk, 3 * c.n, 3 * c.n)
    G = (c.embed @ g).reshape(c.nk, c.n, 3 * c.n)
    return D + G.conj().transpose(0, 2, 1) @ (curv[None, :, None] * G)


def vibration(c, s, h, T, quantum):
    w2 = np.linalg.eigvalsh(hessian(c, s, h))
    assert w2.min() > 0, "unstable phonon"
    e = HW * np.sqrt(w2)
    if not quantum:
        f = KB * T * np.log(e / (KB * T))
    elif T == 0:
        f = e / 2
    else:
        f = e / 2 + KB * T * np.log1p(-np.exp(-e / (KB * T)))
    return c.w @ f.sum(axis=1)


def vibration_gradient(c, s, h, T, quantum, d=1e-4):
    return np.array([(vibration(c, s, h + d * u, T, quantum)
                      - vibration(c, s, h - d * u, T, quantum)) / (2 * d)
                     for u in np.eye(len(h))])


def thermal_spacings(c, s, T, quantum):
    h = static_spacings(c, s)
    for _ in range(25):
        grad, hess = spacing_derivatives(c, s, h)
        step = np.linalg.solve(hess, grad + vibration_gradient(c, s, h, T, quantum))
        h = h - step
        if np.max(abs(step)) < 1e-6:
            return h
    raise AssertionError("thermal relaxation did not converge")


def excess(function, strain, slab, bulk):
    s = S0 * (1 + strain)
    return (function(slab, s) - slab.layers * function(bulk, s)) / 2


def stress(values, at=0.0):
    fit = np.polynomial.Polynomial.fit(STRAINS, values, 4)
    return NM * fit.deriv()(at) / (2 * S0**2 * (1 + at))


def surface_mesh(m):
    pts, wts = [], []
    for a in range(m // 2):
        for b in range(a + 1):
            pts.append(((a + 0.5) / m, (b + 0.5) / m, 0.0))
            wts.append((4 if a == b else 8) / m**2)
    return np.array(pts), np.array(wts)


def make_bulk(m, nt=64):
    pts, wts = surface_mesh(m)
    full = [(p[0], p[1], 2 * np.pi * (t + 0.5) / nt) for p in pts for t in range(nt // 2)]
    return Crystal(1, True, full, np.repeat(wts, nt // 2) * 2 / nt)


N = 10
SLAB, BULK = Crystal(N, False, *surface_mesh(8)), make_bulk(8)


def cubic_force(s):
    _, _, r, _, d1, _, _, _ = terms(BULK, s, np.array([s / np.sqrt(2)]))
    return d1 @ r / s


S0 = brentq(cubic_force, 0.235, 0.275, xtol=1e-14)
AREA = S0**2


def static_energy(c, s):
    return terms(c, s, static_spacings(c, s))[0]


def fixed_free(T, quantum):
    return lambda c, s: vibration(c, s, static_spacings(c, s), T, quantum)


def relaxed_free(T, quantum):
    def f(c, s):
        h = thermal_spacings(c, s, T, quantum)
        return terms(c, s, h)[0] + vibration(c, s, h, T, quantum)
    return f


def series(function, slab=SLAB, bulk=BULK):
    return np.array([excess(function, e, slab, bulk) for e in STRAINS])


# Static stress: fitted strain derivative against the bond virial.
static = series(static_energy)
f_static = stress(static)
h_static = static_spacings(SLAB, S0)
_, v, r, _, d1, _, _, _ = terms(SLAB, S0, h_static)
virial = NM * np.sum(d1 * (v[:, 0]**2 + v[:, 1]**2) / r) / (4 * AREA)
assert abs(f_static - virial) < 2e-3 * abs(virial) + 1e-4

# Supercell Hessian against energy differences; Bloch phases against folding.
gamma_point = ([(0.0, 0.0, 0.0)], [1.0])
SLAB6 = Crystal(6, False, *gamma_point, cells=3)
BULK6 = Crystal(6, True, *gamma_point, cells=3)


def displaced_energy(c, s, h, u):
    base = np.column_stack([s * c.x, s * c.y, c.count @ h])
    u = u.reshape(len(u), c.n, 3)
    vec = base + u[:, c.j] - u[:, c.i]
    dist = np.sqrt(np.einsum('cbx,cbx->cb', vec, vec))
    rho = c.owner @ np.exp(-2 * Q * (dist / R0 - 1)).T
    return A * np.exp(-P * (dist / R0 - 1)).sum(axis=1) - XI * np.sqrt(rho).sum(axis=0)


rng = np.random.default_rng(7)
for c in (SLAB6, BULK6):
    h = static_spacings(c, S0)
    H = hessian(c, S0, h)[0].real
    u = 1e-4 * rng.standard_normal((5, 3 * c.n))
    second = (displaced_energy(c, S0, h, u) + displaced_energy(c, S0, h, -u)
              - 2 * displaced_energy(c, S0, h, 0 * u))
    assert np.allclose(second, np.einsum('ca,ab,cb->c', u, H, u), rtol=1e-3)
thirds = [(a / 3, b / 3, 0.0) for a in range(3) for b in range(3)]
prim = Crystal(6, False, thirds, np.ones(9) / 9)
h6 = static_spacings(prim, S0)
folded = np.sort(np.linalg.eigvalsh(hessian(prim, S0, h6)).ravel())
direct = np.linalg.eigvalsh(hessian(SLAB6, S0, h6)[0])
assert np.allclose(folded, direct, atol=1e-7 * direct.max())

# Linear law: thermal mean of the full potential's strain derivative, by
# symmetric displacements along every mode, against the log-frequency slope.
linear_checks = []
for c in (SLAB6, BULK6):
    de = 0.002
    sp, sm = S0 * (1 + de), S0 * (1 - de)
    hp, hm, h = static_spacings(c, sp), static_spacings(c, sm), static_spacings(c, S0)
    lam, V = np.linalg.eigh(hessian(c, S0, h)[0].real)
    logs = [np.log(np.linalg.eigvalsh(hessian(c, a, b)[0])[3:]).sum()
            for a, b in ((sp, hp), (sm, hm))]
    predicted = 0.5 * KB * (logs[0] - logs[1]) / (2 * de)
    means = []
    for T in (2.0, 4.0):
        u = (V[:, 3:] * np.sqrt(KB * T / lam[3:])).T
        total = 0.0
        for sign, a, b in ((1, sp, hp), (-1, sm, hm)):
            e0 = displaced_energy(c, a, b, np.zeros((1, 3 * c.n)))[0]
            total += sign * np.sum(displaced_energy(c, a, b, u)
                                   + displaced_energy(c, a, b, -u) - 2 * e0) / 2
        means.append(total / (2 * de))
    assert abs(means[0] / 2.0 - predicted) < 0.02 * abs(predicted)
    assert abs(means[1] / means[0] - 2) < 0.02
    linear_checks.append((means[0] / 2.0, means[1] / 4.0, predicted))

# Classical slope, bulk reference from slab thickness, and convergence.
TREF = 300.0
log_excess = series(fixed_free(TREF, False)) / (KB * TREF)
slope = KB * stress(log_excess)
SLAB14 = Crystal(14, False, *surface_mesh(8))
cl = fixed_free(TREF, False)
per_layer = (cl(SLAB14, S0) - cl(SLAB, S0)) / 4
bulk_layer = cl(BULK, S0)
assert abs(per_layer - bulk_layer) < 2e-3 * KB * TREF
slope_thick = stress(series(cl, SLAB14, BULK)) / TREF
assert abs(slope_thick - slope) < 0.03 * abs(slope)
slope_mesh = stress(series(cl, Crystal(N, False, *surface_mesh(16)), make_bulk(16, 128))) / TREF

# High-temperature quantum correction from the trace of the Hessian.
THIGH = 900.0


def trace_term(c, s):
    D = hessian(c, s, static_spacings(c, s))
    return HW**2 / (24 * KB * THIGH) * (c.w @ np.trace(D, axis1=1, axis2=2).real)


quantum_shift = stress(series(fixed_free(THIGH, True)) - series(fixed_free(THIGH, False)))
trace_shift = stress(series(trace_term))
assert abs(quantum_shift - trace_shift) < 0.02 * abs(trace_shift)

# Classical spacing relaxation: full minimization against the T^2 law.


def second_order(T):
    def f(c, s):
        h = static_spacings(c, s)
        g = vibration_gradient(c, s, h, T, False)
        return -0.5 * g @ np.linalg.solve(spacing_derivatives(c, s, h)[1], g)
    return f


def central(function, de=0.0075):
    return NM * (excess(function, de, SLAB, BULK)
                 - excess(function, -de, SLAB, BULK)) / (4 * de * AREA)


ratios = []
for T in (20.0, 40.0):
    full = central(relaxed_free(T, False)) - central(static_energy) - central(fixed_free(T, False))
    ratios.append(full / central(second_order(T)))
assert abs(2 * ratios[0] - ratios[1] - 1) < 0.03
relax_300 = central(second_order(300.0))

# Quasiharmonic stress with quantum statistics.
zero_point = stress(series(fixed_free(0, True)))
table = []
for T in (100.0, 300.0, 500.0):
    fixed = f_static + stress(series(fixed_free(T, True)))
    relaxed = series(relaxed_free(T, True))

    def cubic_free(e):
        s = S0 * (1 + e)
        h = np.array([s / np.sqrt(2)])
        return terms(BULK, s, h)[0] + vibration(BULK, s, h, T, True)
    e_th = minimize_scalar(cubic_free, bounds=(-0.005, 0.02), method='bounded',
                           options={'xatol': 1e-7}).x
    assert 0 < e_th < STRAINS[-1]
    table.append((T, f_static + slope * T, fixed, stress(relaxed), e_th, stress(relaxed, e_th)))

# Neglected explicit anharmonicity: leading cumulants of the full potential;
# the slab's mean layer shift is removed because relaxation already has it.


def anharmonic(c, strain, xi, T=300.0):
    s = S0 * (1 + strain)
    h = static_spacings(c, s)
    H = hessian(c, s, h)[0].real
    lam, V = np.linalg.eigh(H)
    lam, V = lam[3:], V[:, 3:]
    u = np.sqrt(KB * T) * ((xi @ V) / np.sqrt(lam)) @ V.T
    base = displaced_energy(c, s, h, np.zeros((1, 3 * c.n)))[0]
    quad = 0.5 * np.sum((u @ H) * u, axis=1)
    up = displaced_energy(c, s, h, u) - base - quad
    down = displaced_energy(c, s, h, -u) - base - quad
    even, odd = (up + down) / 2, (up - down) / 2
    F = even.mean() - np.mean(odd**2) / (2 * KB * T)
    if not c.periodic:
        mean_u = -(odd[:, None] * u).mean(axis=0) / (KB * T)
        layer = mean_u.reshape(c.layers, c.cells**2, 3)[:, :, 2].mean(axis=1)
        U = np.zeros((c.layers, c.cells**2, 3))
        U[:, :, 2] = layer[:, None]
        F += 0.5 * U.ravel() @ H @ U.ravel()
    return F


samples = []
for _ in range(6):
    xs, xb = rng.standard_normal((2, 200, 3 * SLAB6.n))
    g = [(anharmonic(SLAB6, e, xs) - anharmonic(BULK6, e, xb)) / 2 for e in (0.0075, -0.0075)]
    samples.append(NM * (g[0] - g[1]) / (0.015 * 2 * 9 * AREA))
anh, anh_err = np.mean(samples), np.std(samples, ddof=1) / np.sqrt(len(samples))
density = 1 / (AREA * S0 / np.sqrt(2) * 1e-27)
fermi = C.hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * C.m_e) / C.e
electronic = NM * (4 / 3) * (np.pi**2 / 4) * (KB * 300)**2 / fermi / (2 * AREA)

print(f"inputs: A = {A} eV, xi = {XI} eV, p = {P}, q = {Q}, r0 = {R0} nm, mass = {MASS} u")
print(f"slab layers = {N}, surface mesh = 8 x 8, shells = 3 ({len(NEIGHBOURS)} neighbours)")
print(f"static lattice constant = {S0*np.sqrt(2):.5f} nm, cell area A0 = {AREA:.6f} nm^2")
print(f"static bulk energy = {static_energy(BULK, S0):.4f} eV/atom")
wmax = HW * np.sqrt(np.linalg.eigvalsh(hessian(BULK, S0, static_spacings(BULK, S0))).max())
print(f"largest bulk phonon energy on mesh = {1e3*wmax:.2f} meV")
print(f"static surface energy = {NM*static[2]/AREA:.4f} J/m^2")
print(f"static surface stress: fit = {f_static:.5f} N/m, virial = {virial:.5f} N/m")
change = 100 * (h_static[:3] / (S0 / np.sqrt(2)) - 1)
print("static change of outer three spacings =", np.round(change, 3), "%")
print("strain (%), static excess (eV/cell), excess sum ln(hw/kT) (per cell):")
for e, a, b in zip(STRAINS, static, log_excess):
    print(f"  {100*e:6.2f}  {a:.6f}  {b:.6f}")
print(f"classical slope df/dT = {1e3*slope:.5f} mN/(m K)")
print(f"slope with 14 layers = {1e3*slope_thick:.5f} mN/(m K)")
print(f"slope with 16 x 16 mesh = {1e3*slope_mesh:.5f} mN/(m K)")
print(f"classical bulk F/kT at 300 K: phonons = {bulk_layer/(KB*TREF):.6f}, "
      f"slab difference = {per_layer/(KB*TREF):.6f}")
for name, row in zip(("slab", "bulk"), linear_checks):
    print(f"{name} supercell (dF/de)/T: mean at 2 K = {1e3*row[0]:.5f}, at 4 K = {1e3*row[1]:.5f}, "
          f"log formula = {1e3*row[2]:.5f} meV/K")
print(f"quantum minus classical stress at 900 K = {1e3*quantum_shift:.4f} mN/m, "
      f"trace law = {1e3*trace_shift:.4f} mN/m")
print(f"zero-point stress, static spacings = {1e3*zero_point:.3f} mN/m")
print(f"relaxation, full/T^2 law: 20 K = {ratios[0]:.4f}, 40 K = {ratios[1]:.4f}, "
      f"extrapolated = {2*ratios[0]-ratios[1]:.4f}")
print(f"T^2-law relaxation stress at 300 K = {1e3*relax_300:.3f} mN/m")
print("T (K); stress (N/m): classical fixed, quantum fixed, quantum relaxed;")
print("  thermal strain (%); quantum relaxed stress at that strain (N/m):")
for T, a, b, d, e, g in table:
    print(f"  {T:.0f}  {a:.5f}  {b:.5f}  {d:.5f}  {100*e:.4f}  {g:.5f}")
print(f"neglected anharmonic stress at 300 K = {1e3*anh:.2f} +/- {1e3*anh_err:.2f} mN/m (standard error)")
print(f"free-electron Fermi energy = {fermi:.3f} eV")
print(f"neglected electronic stress scale at 300 K = {1e3*electronic:.3f} mN/m")
print("done: every assertion held")
```

Printed output:

```
inputs: A = 0.086 eV, xi = 1.22 eV, p = 11.0, q = 2.3, r0 = 0.256 nm, mass = 63.5 u
slab layers = 10, surface mesh = 8 x 8, shells = 3 (42 neighbours)
static lattice constant = 0.36324 nm, cell area A0 = 0.065973 nm^2
static bulk energy = -3.4814 eV/atom
largest bulk phonon energy on mesh = 31.71 meV
static surface energy = 1.2928 J/m^2
static surface stress: fit = 1.17193 N/m, virial = 1.17193 N/m
static change of outer three spacings = [-1.009 -0.384 -0.002] %
strain (%), static excess (eV/cell), excess sum ln(hw/kT) (per cell):
   -1.50  0.518142  -0.670160
   -0.75  0.525177  -0.687277
    0.00  0.532346  -0.707180
    0.75  0.539657  -0.729827
    1.50  0.547120  -0.755231
classical slope df/dT = -0.29686 mN/(m K)
slope with 14 layers = -0.29637 mN/(m K)
slope with 16 x 16 mesh = -0.28701 mN/(m K)
classical bulk F/kT at 300 K: phonons = -0.786028, slab difference = -0.785944
slab supercell (dF/de)/T: mean at 2 K = -17.05949, at 4 K = -17.05962, log formula = -17.05344 meV/K
bulk supercell (dF/de)/T: mean at 2 K = -15.26322, at 4 K = -15.26329, log formula = -15.25890 meV/K
quantum minus classical stress at 900 K = -0.6472 mN/m, trace law = -0.6468 mN/m
zero-point stress, static spacings = -23.571 mN/m
relaxation, full/T^2 law: 20 K = 1.0029, 40 K = 1.0059, extrapolated = 0.9999
T^2-law relaxation stress at 300 K = 4.845 mN/m
T (K); stress (N/m): classical fixed, quantum fixed, quantum relaxed;
  thermal strain (%); quantum relaxed stress at that strain (N/m):
  100  1.14224  1.13633  1.13723  0.2880  1.14133
  300  1.08287  1.08092  1.08634  0.6381  1.08935
  500  1.02350  1.02233  1.03750  1.0704  1.03144
neglected anharmonic stress at 300 K = 3.82 +/- 2.88 mN/m (standard error)
free-electron Fermi energy = 6.964 eV
neglected electronic stress scale at 300 K = 0.383 mN/m
done: every assertion held
```
